Why parasitic powder grows sharply with reactor pressure

**1. What a one-factor estimate misses**

A reactor runs at 100 Torr, and 24 atoms of metal are lost to gas-phase reactions for every 100 that reach the film. The pressure is raised to 200 Torr. If one reasons that molecules now meet twice as often, one expects 48 lost per 100 deposited. In the model worked out below, which holds the precursor's mole fraction at the inlet fixed, the answer is 109, and the film grows more slowly than before. The estimate counted the extra encounters but left out the longer time each molecule spends in the gas. Together these two would multiply the loss by four and give about 97. Two further changes follow from the reactions themselves. They thin out the precursor, so the loss grows only 3.6-fold, and they lower the deposition to 0.80 of its former value. The second change outweighs the first, and the result is 109.

**2. The model and the ratio**

A dilute precursor A enters at an inlet face, z = L, and diffuses through a carrier gas to a wafer at z = 0, which consumes every A that arrives. On the way A may react irreversibly with a partner B, present in such excess that its concentration stays uniform. Let n be the total number density, x_A and x_B the mole fractions in the feed, k the bimolecular rate constant and D the diffusion coefficient of A. For an ideal gas

n = P/(k_B T).

Per unit volume, A reacts at the rate k n_A n_B and escapes by diffusion at the rate D n_A/L², up to a numerical factor. Their ratio is the Damköhler number

Da = (k n_A n_B)/(D n_A/L²) = k x_B n L²/D.

Composition, T, L and k are held fixed while P changes. The pressure then enters through n and D alone.

**3. First contribution: encounters**

One A molecule reacts at the rate

K = k n_B = k x_B n ∝ P.

This is the first power of pressure. Per unit volume the reaction rate is K n_A ∝ P², because n_A also rises with P.

**4. Second contribution: slower escape**

Treat A and the carrier molecules as hard spheres with mean diameter d and reduced mass μ, and let A drift at a small velocity u through the carrier. A collision at relative velocity g scatters isotropically in the centre-of-mass frame, so A loses the momentum μg on average. Collisions occur at the rate nπd²g. The drag force is therefore

F = −μ n π d² ⟨g g_z⟩.

To leading order, take the relative velocities as a Maxwell distribution shifted by u. For small u it is the unshifted one times (1 + μ u g_z/k_BT). The first term averages to zero by symmetry, and g_z² averages to g²/3 over directions, so

⟨g g_z⟩ = (μu/3k_BT) ⟨g³⟩.

With a = μ/(2k_BT), the ratio of moments is

⟨g³⟩/⟨g⟩ = ∫g⁵e^(−ag²)dg / ∫g³e^(−ag²)dg = (1/a³)/(1/2a²) = 2/a = 4k_BT/μ.

Hence ⟨g g_z⟩ = (4/3)u⟨g⟩. Inserting ⟨g⟩ = √(8k_BT/πμ) gives F = −ξu with

ξ = (4/3) μ n π d² √(8k_BT/πμ) = (8/3) n d² √(2πμk_BT).

In steady drift the partial-pressure gradient balances the drag, k_BT dn_A/dz = −n_A ξ u. The flux n_A u is then −D dn_A/dz, with

D = k_BT/ξ = [3/(8 n d²)] √(k_BT/(2πμ)) ∝ 1/P.

The time to escape follows from D. In a random walk with steps ±h, each lasting h²/(2D), the mean time τ(z) to reach the wafer obeys

τ(z) = h²/(2D) + [τ(z+h) + τ(z−h)]/2.

For small h this becomes D τ″ = −1. The wafer absorbs, so τ(0) = 0. A molecule that wanders back to the inlet face is returned, so τ′(L) = 0. The solution is τ = (Lz − z²/2)/D, and from the inlet

τ(L) = L²/(2D) ∝ P.

This is the second power. The mean number of reactions a molecule would undergo before escape is Kτ(L) = Da/2, and

Da ∝ P × P = P².

The two powers carry equal weight: doubling P doubles the encounter rate and doubles the exposure. Per unit volume the bookkeeping differs but the ratio is the same. The reaction rate takes both powers, and the escape rate D n_A/L² takes none, since D n_A is independent of pressure.

A simulation that follows A through individual collisions with hydrogen at 800 K, using d = 0.42 nm, tests the second contribution. The first is built in, since the chance of a collision is set proportional to n. It gives D = 13.00 cm²/s at 100 Torr and 6.31 cm²/s at 200 Torr, against 12.94 and 6.47 from the formula; the sampling error is about 1.3%. The ratio of collision frequency to D rises by a factor 4.12, where the law gives 4.

**5. Third contribution: the film loses what the gas takes**

Da compares two rates. The amount lost follows from the steady balance

D n_A″ = K n_A, n_A(0) = 0, n_A(L) = x_A n.

With φ = √Da = L√(K/D) ∝ P, the solution is

n_A = x_A n sinh(φz/L)/sinh φ.

Measure all fluxes in units of the supply flux J₀ = x_A nD/L, which is what would reach the wafer without reactions. It does not depend on pressure, because nD does not. The condition at z = L assumes that fresh gas keeps the mole fraction there at x_A. If the feed is too small for this, the mole fraction at the inlet falls and lowers deposition and loss by the same factor, so their ratio is unchanged. Differentiating the profile at the two faces gives

deposition = φ/sinh φ,
net inflow = φ cosh φ/sinh φ.

Their difference is the gas-phase loss:

loss = φ(cosh φ − 1)/sinh φ = φ tanh(φ/2).

Dividing by the deposition,

loss/deposition = cosh φ − 1.

For small φ this is φ²/2 = Da/2, which is the P² law. For large φ it approaches e^φ/2, which is exponential in pressure. Since φ ∝ P, the local exponent is

d ln(cosh φ − 1)/d ln P = φ sinh φ/(cosh φ − 1) = φ coth(φ/2) ≥ 2,

where the inequality holds because tanh(φ/2) ≤ φ/2.

The loss by itself behaves differently. The expression φ tanh(φ/2) starts as φ²/2 but tends to φ, so the absolute loss bends from P² towards P as long as the inlet mole fraction is maintained. With a limited feed it levels off, since no more can be lost than is supplied. The ratio steepens because its denominator collapses.

**6. Numbers for a nitride reactor**

Take trimethylaluminium as A and ammonia as B in hydrogen, with L = 1.0 cm, T = 800 K, x_A = 1.0×10⁻⁴, x_B = 0.05 and k = 1.0×10⁻¹⁶ cm³/s. At 100 Torr, n = 1.207×10¹⁸ cm⁻³, so

K = 1.0×10⁻¹⁶ × 0.05 × 1.207×10¹⁸ = 6.04 s⁻¹,
τ(L) = 1/(2 × 12.94) s = 38.6 ms,
Da = 6.04 × 1/12.94 ≈ 0.47.

Thus φ ≈ 0.68 and cosh φ − 1 ≈ 0.24. The supply flux of 1.56×10¹⁵ cm⁻² s⁻¹, at 0.021 nm³ per AlN unit, corresponds to 1.18 µm/h without loss.

P (Torr) | Da | loss/deposition | exponent | growth (µm/h)
25 | 0.029 | 0.015 | 2.005 | 1.18
50 | 0.117 | 0.059 | 2.02 | 1.16
100 | 0.466 | 0.242 | 2.08 | 1.09
200 | 1.87 | 1.09 | 2.30 | 0.88
400 | 7.46 | 6.71 | 3.11 | 0.42

From 25 to 400 Torr, Da rises by 16² = 256, while loss/deposition rises by about 460. The absolute loss grows by about 165, less than 256, and deposition falls by about 2.8; the product of these two factors is the 460.

Loss equals deposition when cosh φ = 2, or φ = 1.317. Since φ ∝ P, this happens at 100 × 1.317/0.683 ≈ 193 Torr.

**7. Fourth contribution: a particle needs several additions**

The loss computed so far is reacted precursor. Within the model it is an upper limit on the precursor that ends in powder, because a small product can still diffuse to the wafer. The growth rates in the table count only unreacted A; any product built into the film would add to them.

Suppose the first product, of density c, must add another B before it counts towards a particle. Give it the same D and K, and let c vanish at both faces. For small Da, n_A ≈ x_A n s with s = z/L, and the second reaction barely depletes c. Then

d²c/ds² = −φ² x_A n s, so c = φ² x_A n (s − s³)/6.

The second reaction produces, per unit area,

K L ∫₀¹ c ds = K L φ² x_A n (1/2 − 1/4)/6 = K L φ² x_A n/24.

Divided by the deposition, D x_A n/L at this order, this is φ⁴/24 = Da²/24 ∝ P⁴. Each further step of this kind brings another factor K L²/D, so m additions give P^(2m) at low pressure. From 25 to 50 Torr, the numerical solution of the layer gives growth factors of 4.03, 15.95 and 63.25 for one, two and three additions. The low-pressure law gives 4, 16 and 64. Particle formation can therefore be much steeper than the P² of the rate ratio, provided that each step competes with escape.

**8. When the exponent changes**

*Pressure-dependent k.* An association may first form an energised complex that either breaks up at rate b or is stabilised by collisions at rate k_s n. If the complex forms with rate constant k_c and its density is steady, that density is k_c n_A n_B/(b + k_s n). Multiplying by k_s n gives the effective rate constant

k = k_c s/(1 + s), with s now denoting k_s n/b ∝ P.

Its logarithmic slope is 1 − s/(1 + s) = 1/(1 + s), so Da has the exponent 2 + 1/(1 + s). This is close to 3 when stabilisation is rare and to 2 when it is fast.

*Changing L.* Since Da ∝ (PL)², halving the gap lowers it as much as halving the pressure does. In a flow of speed U along a wafer of length X, the diffusion layer has thickness of order √(DX/U). At fixed molar flow U ∝ 1/P, so the thickness stays fixed. At fixed U it shrinks as P^(−1/2), and the Da of the layer grows only as P. This Da leaves out precursor that reacts above the layer. In a tall channel with little depletion and a uniform velocity, the total loss grows as P² and the deposition as P^(1/2), so their ratio grows as P^(3/2). In developed laminar flow, where the velocity vanishes at the wafer, the layer shrinks only as P^(−1/3), the deposition grows as P^(1/3) and the ratio approaches P^(5/3).

*Temperature gradient and flow.* Write x for the local mole fraction of A, α for its thermal diffusion factor and N for the downward flux of all molecules, in number per unit area and time. The balance becomes

d/dz[nD(dx/dz + α x d ln T/dz)] + N dx/dz − k x_B n² x = 0.

At a fixed temperature profile and fixed molar flow, pressure appears only in the last term, as P². The prefactor changes, but the low-pressure law survives.

**9. Beside a real reactor**

The gap, temperatures, dilution and growth rate of about 1 µm/h are rough values in the regime of AlN growth. The rate constant is chosen, not measured. It places the onset near 100 Torr and stands for a reversible adduct formation followed by slower irreversible steps, as long as only a small part of the precursor is bound as adduct. In cold gas near the inlet most of it can be bound. If the adduct reacts on without further ammonia, the local reaction rate per precursor molecule then no longer rises with the ammonia density, and the local Da grows as P instead of P². The 193 Torr is therefore not a prediction: φ ∝ P√k, so a tenfold larger k would move it down to about 61 Torr.

Real reactors clearly break the assumption of uniform temperature. With a linear profile from 1300 K at the wafer to 300 K at the inlet and a rough barrier of 0.5 eV, loss/deposition at 100 Torr falls from 0.24 to 0.15. Adding thermal diffusion with α = 1 raises it to 0.18. Taken separately in the uniform gas, ammonia's share in the diffusion resistance gives 0.27, and a downward flow gives 0.23, if its molar flux at the inlet is that of gas entering at 5 cm/s at 100 Torr and 300 K and falls to zero at the wafer as 3(z/L)² − 2(z/L)³, the gas leaving sideways. A flux of that size held uniform across the gap would give 0.18. All of these together give 0.20, about 18% below the simple model, and the exponent at 5 Torr is still 2.00. The closeness of the two values depends on the assumed barrier and profiles and is no measure of the simple model's accuracy. A uniform downward flux gives 0.17 instead of 0.20. If the linear temperature profile is replaced by the conduction profile of a gas whose conductivity rises as T^0.7, roughly as hydrogen's does, the values 0.15, 0.18 and 0.20 become 0.23, 0.27 and 0.29, the last above the simple model. With k kept at its 800 K value, the same calculation gives about 1.0 for zero barrier and 0.45 for 0.8 eV, while the exponent at 5 Torr stays at 2.00. The gas-phase reactions deplete ammonia by less than 0.1% at 400 Torr in the simple model. The reversibility of the adduct is not sized here.

For operation at fixed composition, temperature profile, gap and molar flow, with k independent of pressure, lowering the pressure is a strong remedy. In the simple model, going from 200 to 100 Torr cuts loss/deposition by a factor 4.5 and raises the growth rate from 0.88 to 1.09 µm/h. These growth rates require a feed large enough to hold the inlet mole fraction at x_A. At 200 Torr the simple model draws 1.56 J₀ through the inlet, while the 5 cm/s flow considered above carries only about 1.03 J₀; with so small a feed the film would grow more slowly at both pressures. Below about 50 Torr little growth rate is left to recover, although the yield of multistep products continues to fall steeply. The numerical output gives the remaining values.

Calculated quantities

```
gap L = 1.0 cm; gas temperature = 800 K
mole fractions: x_A = 1.0e-04, x_B = 0.05
effective k = 1.0e-16 cm^3/s
k / hard-sphere collision rate constant = 1.42e-07
diameters A-H2, A-NH3, NH3-H2 = 0.42, 0.45, 0.32 nm
masses A, NH3, H2 = 72.09, 17.03, 2.016 u
AlN volume per unit = 0.021 nm^3
n at 100 Torr = 1.207e+18 cm^-3
K = k x_B n at 100 Torr = 6.04 1/s
mean escape time at 100 Torr = 38.64 ms
supply flux of A = 1.562e+15 1/(cm^2 s)
growth rate without loss = 1.181 um/h
simulation 100 Torr: D = 13.00 cm^2/s, collisions = 1.966e+09 1/s
simulation 200 Torr: D = 6.31 cm^2/s, collisions = 3.930e+09 1/s
simulated collisions/D, 200 vs 100 Torr: factor 4.12
P(Torr) D(cm^2/s) Da loss/film exponent lost-share um/h loss/supply
  25   51.76   0.0292   0.0146  2.005  0.0144   1.175  0.0145
  50   25.88   0.1166   0.0589  2.019  0.0556   1.158  0.0577
 100   12.94   0.4664   0.2424  2.077  0.1951   1.094  0.2246
 200    6.47   1.8657   1.0872  2.302  0.5209   0.880  0.8106
 400    3.23   7.4628   6.7129  3.112  0.8703   0.422  2.3979
pressure where loss = deposition: 192.8 Torr
exponent of absolute loss at 5, 4000 Torr = 2.000, 1.000
1 addition(s): yield/film grows 4.03x, 25 to 50 Torr
2 addition(s): yield/film grows 15.95x, 25 to 50 Torr
3 addition(s): yield/film grows 63.25x, 25 to 50 Torr
stabilisation/break-up = 0.01: exponent of Da = 2.990
stabilisation/break-up = 1: exponent of Da = 2.500
stabilisation/break-up = 100: exponent of Da = 2.010
gradient case: wafer 1300 K, inlet 300 K, barrier 0.5 eV
thermal diffusion factor = 1.0; inlet speed = 5 cm/s at 100 Torr
loss/film, 100 Torr, basic model: 0.2424
loss/film, 100 Torr, ammonia in diffusion: 0.2682
loss/film, 100 Torr, temperature gradient: 0.1532
loss/film, 100 Torr, gradient + thermal diffusion: 0.1832
loss/film, 100 Torr, downward flow: 0.2269
loss/film, 100 Torr, all of these: 0.1985
exponent at 5 Torr with all of these = 2.000
mesh shift 400 to 800 cells = 0.00058 percent
largest ammonia depletion, 400 Torr = 0.072 percent
momentum free path of A at 25 Torr = 17.0 um
Rayleigh number at 400 Torr = 10.6
```
